# The effective spin of an x2-y2 hole in L-edge dichroism: a program that tests the result

```python
"""
Result under test: a d9 ion with one x2-y2 hole, spin saturated along the exchange
field n and no 3d spin-orbit coupling, has S_eff = S_n + (7/2) T_n = 3 cos^2(beta) S_n,
beta = angle(n, z): 3S along z, 0 in plane, mean S over three orthogonal fields.
T = sum_i [s_i - 3 r_i (r_i.s_i)], r_i unit vectors; S, T refer to shell electrons.
Spectrum: D3, D2 = (plus - minus) circular absorption at L3, L2, light along n;
I = both edges summed over three polarizations; S_eff = -(3/2)(D3 - 2 D2)/I.
Intensities are in units of the squared 2p-3d radial integral.
"Field" always means this exchange field: it comes from outside the ion, acts on
the spin alone and points along the spin it favours. The electron moment is opposite
to the spin, so a magnetic field that aligns the spin along n points along -n.
Effective moments are components along -n.
"""
import numpy as np

rng = np.random.default_rng(7)

# Angular quadrature, exact for the polynomials needed
u, wu = np.polynomial.legendre.leggauss(12)
phi = 2 * np.pi * np.arange(24) / 24
U, PH = np.meshgrid(u, phi, indexing="ij")
weights = (wu[:, None] * np.full(24, 2 * np.pi / 24)[None, :]).ravel()
rho = np.sqrt(1 - U**2)
r = np.array([(rho * np.cos(PH)).ravel(), (rho * np.sin(PH)).ravel(), U.ravel()])

# Real d orbitals sqrt(15/8pi) r.m.r, order: x2-y2, z2, xy, xz, yz
def symmetric_pair(a, b):
    m = np.zeros((3, 3))
    m[a, b] = m[b, a] = 1 / np.sqrt(2)
    return m

m_d = np.array([np.diag([1, -1, 0]) / np.sqrt(2),
                np.diag([-1, -1, 2]) / np.sqrt(6),
                symmetric_pair(0, 1), symmetric_pair(0, 2), symmetric_pair(1, 2)])
d_orb = np.sqrt(15 / (8 * np.pi)) * np.einsum("ag,iab,bg->ig", r, m_d, r)
p_orb = np.sqrt(3 / (4 * np.pi)) * r
assert np.allclose(np.einsum("g,ig,jg->ij", weights, d_orb, d_orb), np.eye(5))
dipole = np.einsum("g,ag,bg,ig->abi", weights, p_orb, r, d_orb)
rr = np.einsum("g,ag,bg,ig,jg->abij", weights, r, r, d_orb, d_orb)

# Spin and orbital angular momentum (units of hbar)
s = 0.5 * np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]])
eps = np.zeros((3, 3, 3))
for a, b, c in [(0, 1, 2), (1, 2, 0), (2, 0, 1)]:
    eps[a, b, c], eps[a, c, b] = 1, -1
l_p = -1j * eps
l_d = np.array([[[np.trace(mi @ (l_p[k] @ mj - mj @ l_p[k])) for mj in m_d]
                 for mi in m_d] for k in range(3)])
assert np.allclose(l_d[0] @ l_d[1] - l_d[1] @ l_d[0], 1j * l_d[2])
assert np.allclose(sum(L @ L for L in l_d), 6 * np.eye(5))

# 2p spin-orbit levels by diagonalization: j=3/2 upper four, j=1/2 lower two
ls_p = sum(np.kron(l_p[k], s[k]) for k in range(3))
ls_val, ls_vec = np.linalg.eigh(ls_p)
P_half = ls_vec[:, :2] @ ls_vec[:, :2].conj().T
P_three = ls_vec[:, 2:] @ ls_vec[:, 2:].conj().T
assert np.allclose(P_three, 2 / 3 * (np.eye(6) + ls_p))
assert np.allclose(P_half, (np.eye(6) - 2 * ls_p) / 3)
assert np.allclose(P_three - 2 * P_half, 2 * ls_p)


def transverse(n):
    trial = np.eye(3)[np.argmin(abs(n))]
    e1 = np.cross(trial, n)
    e1 = e1 / np.linalg.norm(e1)
    return e1, np.cross(n, e1)


def absorb(hole, e, projector):
    operator = np.kron(np.einsum("b,abi->ia", e, dipole), np.eye(2))
    amplitude = hole.conj() @ operator
    return (amplitude @ projector @ amplitude.conj()).real


def spectrum(hole, n):
    e1, e2 = transverse(n)
    plus, minus = (e1 + 1j * e2) / np.sqrt(2), (e1 - 1j * e2) / np.sqrt(2)
    D3 = absorb(hole, plus, P_three) - absorb(hole, minus, P_three)
    D2 = absorb(hole, plus, P_half) - absorb(hole, minus, P_half)
    circular = absorb(hole, plus, np.eye(6)) + absorb(hole, minus, np.eye(6))
    total = circular + absorb(hole, n, np.eye(6))
    return {"D3": D3, "D2": D2, "I": total,
            "seff": -1.5 * (D3 - 2 * D2) / total,
            "short": -1.5 * (D3 - 2 * D2) / (1.5 * circular)}


def spin_operators(n):
    S = sum(n[k] * np.kron(np.eye(5), s[k]) for k in range(3))
    T = S - 3 * sum(n[a] * np.kron(rr[a, b], s[b])
                    for a in range(3) for b in range(3))
    return S, T


levels = np.array([0.0, -1.0, -1.5, -1.7, -1.7])   # eV, electron energies
exchange = 0.5                                     # eV


def ion(n, zeta):
    """Nine electrons in the ten d levels; the top level is the hole."""
    S_op, T_op = spin_operators(n)
    H = np.kron(np.diag(levels), np.eye(2)) - exchange * S_op
    H = H + zeta * sum(np.kron(l_d[k], s[k]) for k in range(3))
    vec = np.linalg.eigh(H)[1]
    occupied, hole = vec[:, :9], vec[:, 9]
    result = spectrum(hole, n)
    result["S"] = np.trace(occupied.conj().T @ S_op @ occupied).real
    result["T"] = np.trace(occupied.conj().T @ T_op @ occupied).real
    assert abs(result["seff"] - result["S"] - 3.5 * result["T"]) < 1e-10
    return result


# Ideal x2-y2 hole in several field directions
x, y, z = np.eye(3)
fields = {"z": z, "x": x, "y": y, "in-plane diagonal": (x + y) / np.sqrt(2),
          "45 deg from z": (x + z) / np.sqrt(2)}
ideal = {name: ion(n, 0.0) for name, n in fields.items()}
for name, n in fields.items():
    q = ideal[name]
    assert abs(q["S"] - 0.5) < 1e-10
    assert abs(q["seff"] - 1.5 * n[2]**2) < 1e-10
    assert abs(q["D3"] + 2 / 15 * n[2]**2) < 1e-10
    assert abs(q["D2"] - 2 / 15 * n[2]**2) < 1e-10
    assert abs(q["I"] - 0.4) < 1e-10
assert abs(ideal["z"]["T"] - 2 / 7) < 1e-10
assert abs(ideal["x"]["T"] + 1 / 7) < 1e-10
assert np.allclose(dipole[:, 2, 0], 0)             # z light cannot reach x2-y2

# Any orthogonal triad of field directions averages to the true spin
triad = np.linalg.qr(rng.normal(size=(3, 3)))[0].T
triad_values = [ion(n, 0.0)["seff"] for n in triad]
triad_mean = np.mean(triad_values)
assert abs(triad_mean - 0.5) < 1e-10
sphere_mean = np.sum(weights * np.array(
    [ion(n, 0.0)["seff"] for n in r.T])) / (4 * np.pi)
assert abs(sphere_mean - 0.5) < 1e-10

# Normalization by (3/2)(plus + minus) instead of the three-polarization sum
short = {k: ideal[k]["short"] for k in "xyz"}
short_mean = np.mean(list(short.values()))
assert abs(short["z"] - 1.0) < 1e-10 and abs(short["x"]) < 1e-10
assert abs(short_mean - 1 / 3) < 1e-10

# General real d orbitals: closed formulas against quadrature and spectrum
worst = 0.0
for _ in range(20):
    coef = rng.normal(size=5)
    coef /= np.linalg.norm(coef)
    n = rng.normal(size=3)
    n /= np.linalg.norm(n)
    m = np.einsum("i,iab->ab", coef, m_d)
    second = np.einsum("i,abij,j->ab", coef, rr, coef)
    assert np.allclose(second, (np.eye(3) + 4 * m @ m) / 7)
    M = np.einsum("abi,i->ab", dipole, coef)
    assert np.allclose(M, np.sqrt(2 / 5) * m)
    e1, e2 = transverse(n)
    v = M @ (e1 - 1j * e2) / np.sqrt(2)
    l_n = (v.conj() @ np.einsum("k,kab->ab", n, l_p) @ v).real
    cofactor = M @ M - 0.5 * np.trace(M @ M) * np.eye(3)
    assert abs(l_n + n @ cofactor @ n) < 1e-10
    spinor = np.linalg.eigh(np.einsum("k,kab->ab", n, s))[1][:, 0]
    measured = spectrum(np.kron(coef, spinor), n)["seff"]
    worst = max(worst, abs(measured - 0.5 * (3 - 6 * n @ m @ m @ n)))
assert worst < 1e-10

# Effect of 3d spin-orbit coupling
zeta = 0.1
coupled = {k: ion(fields[k], zeta) for k in "xyz"}
coupled_mean = np.mean([coupled[k]["seff"] for k in "xyz"])
h = 1e-3
slope = {k: (ion(fields[k], h)["seff"] - ion(fields[k], -h)["seff"]) / (2 * h)
         for k in "xyz"}
slope_mean = np.mean(list(slope.values()))
assert abs(slope["z"]) > 0.01 and abs(slope["x"]) > 0.01
assert abs(slope_mean) < 1e-3 * abs(slope["z"])


def show(label, value, unit, digits=4):
    print(f"{label}: {round(float(value), digits) + 0.0:.{digits}f} {unit}")


print("Ideal x2-y2 hole, no 3d spin-orbit coupling")
for a, name in enumerate("xyz"):
    show(f"<{name}^2> of x2-y2", rr[a, a, 0, 0], "(dimensionless)")
for name, q in ideal.items():
    print(f"Field along {name}:")
    show("  S_n", q["S"], "hbar")
    show("  T_n", q["T"], "hbar")
    show("  S_eff from spectrum", q["seff"], "hbar")
    show("  D3", q["D3"], "radial integral squared")
    show("  D2", q["D2"], "radial integral squared")
show("I, all fields", ideal["z"]["I"], "radial integral squared")
show("Mean S_eff, random orthogonal triad", triad_mean, "hbar")
show("Mean S_eff, whole sphere", sphere_mean, "hbar")
show("Effective moment, field z (g=2)", 2 * ideal["z"]["seff"], "mu_B")
show("Effective moment, field x (g=2)", 2 * ideal["x"]["seff"], "mu_B")
show("Mean effective moment (g=2)", 2 * sphere_mean, "mu_B")
show("S_eff, short normalization, z", short["z"], "hbar")
show("S_eff, short normalization, mean", short_mean, "hbar")
print("Model with 3d spin-orbit coupling")
print("Levels x2-y2, z2, xy, xz, yz:", *levels, "eV")
show("Exchange splitting", exchange, "eV", 2)
show("Spin-orbit constant", zeta, "eV", 2)
for k in "zx":
    show(f"S_n, field {k}", coupled[k]["S"], "hbar")
    show(f"S_eff, field {k}", coupled[k]["seff"], "hbar")
    show(f"First-order slope of S_eff, field {k}", slope[k], "hbar/eV")
show("Mean S_eff over x, y, z", coupled_mean, "hbar")
show("First-order slope of the mean", slope_mean, "hbar/eV")
print("every check passed")
```

Output:

```
Ideal x2-y2 hole, no 3d spin-orbit coupling
<x^2> of x2-y2: 0.4286 (dimensionless)
<y^2> of x2-y2: 0.4286 (dimensionless)
<z^2> of x2-y2: 0.1429 (dimensionless)
Field along z:
  S_n: 0.5000 hbar
  T_n: 0.2857 hbar
  S_eff from spectrum: 1.5000 hbar
  D3: -0.1333 radial integral squared
  D2: 0.1333 radial integral squared
Field along x:
  S_n: 0.5000 hbar
  T_n: -0.1429 hbar
  S_eff from spectrum: 0.0000 hbar
  D3: 0.0000 radial integral squared
  D2: 0.0000 radial integral squared
Field along y:
  S_n: 0.5000 hbar
  T_n: -0.1429 hbar
  S_eff from spectrum: 0.0000 hbar
  D3: 0.0000 radial integral squared
  D2: 0.0000 radial integral squared
Field along in-plane diagonal:
  S_n: 0.5000 hbar
  T_n: -0.1429 hbar
  S_eff from spectrum: 0.0000 hbar
  D3: 0.0000 radial integral squared
  D2: 0.0000 radial integral squared
Field along 45 deg from z:
  S_n: 0.5000 hbar
  T_n: 0.0714 hbar
  S_eff from spectrum: 0.7500 hbar
  D3: -0.0667 radial integral squared
  D2: 0.0667 radial integral squared
I, all fields: 0.4000 radial integral squared
Mean S_eff, random orthogonal triad: 0.5000 hbar
Mean S_eff, whole sphere: 0.5000 hbar
Effective moment, field z (g=2): 3.0000 mu_B
Effective moment, field x (g=2): 0.0000 mu_B
Mean effective moment (g=2): 1.0000 mu_B
S_eff, short normalization, z: 1.0000 hbar
S_eff, short normalization, mean: 0.3333 hbar
Model with 3d spin-orbit coupling
Levels x2-y2, z2, xy, xz, yz: 0.0 -1.0 -1.5 -1.7 -1.7 eV
Exchange splitting: 0.50 eV
Spin-orbit constant: 0.10 eV
S_n, field z: 0.4991 hbar
S_eff, field z: 1.4381 hbar
First-order slope of S_eff, field z: -0.6818 hbar/eV
S_n, field x: 0.4972 hbar
S_eff, field x: 0.0364 hbar
First-order slope of S_eff, field x: 0.3409 hbar/eV
Mean S_eff over x, y, z: 0.5036 hbar
First-order slope of the mean: 0.0000 hbar/eV
every check passed
```
